# Bilayer graphene: winding number 2 and impurity scattering angles

## Model and scales

Premises: Bernal bilayer with intralayer velocity $v$ and dimer coupling $\gamma_1$ as its sole parameters, no layer bias, valley $\xi=\pm1$, $\pi=\xi p_x+ip_y=\xi p\,e^{i\xi\phi}$. In the basis $(A_1,B_1,A_2,B_2)$, with dimer $B_1A_2$,

$$H_4=\begin{pmatrix}0&v\pi^\dagger&0&0\\ v\pi&0&\gamma_1&0\\ 0&\gamma_1&0&v\pi^\dagger\\ 0&0&v\pi&0\end{pmatrix}.$$

Impurities: uncorrelated charges $e$ at depth $d$ in the oxide; elastic intravalley Born scattering; equal potential on all four sites; electron doping with $0<E_F<\gamma_1$; static linear screening by the density of states. The bilayer is a sheet at the interface, and $\kappa$ is the mean relative permittivity of the two sides.

The inputs $\hbar,v,\gamma_1,k,d,e^2/(\epsilon_0\kappa)$ involve three dimensions, which leaves three groups:

$$x=\frac{\hbar vk}{\gamma_1},\qquad a=kd,\qquad \alpha=\frac{e^2}{4\pi\epsilon_0\kappa\hbar v}.$$

## Low energy: two bands

For $|E|\ll\gamma_1$ the dimer rows give $\psi_{A_2}=-v\pi\psi_{A_1}/\gamma_1$ and $\psi_{B_1}=-v\pi^\dagger\psi_{B_2}/\gamma_1$. Inserting them in the other two rows,

$$H=-\frac1{2m}\begin{pmatrix}0&(\pi^\dagger)^2\\ \pi^2&0\end{pmatrix},\qquad m=\frac{\gamma_1}{2v^2}.$$

Since $\pi^2=p^2e^{2i\xi\phi}$, the pseudospin winds $2\xi$ times per turn of $\phi$. The conduction state is $u=(1,-e^{2i\xi\phi})^T/\sqrt2$. Its Berry phase, $i\oint\langle u|\partial_\phi u\rangle d\phi=-2\pi\xi$, has magnitude $2\pi$. For scattering angle $\theta$ the overlap is

$$|\langle u_\phi|u_{\phi+\theta}\rangle|^2=\cos^2\theta .$$

## Energy: from two bands to four

The lower conduction band of $H_4$ obeys $E(E+\gamma_1)=v^2p^2$. With $\varepsilon=E/\gamma_1$,

$$\varepsilon=\sqrt{\tfrac14+x^2}-\tfrac12\simeq\begin{cases}x^2-x^4,&x\ll1\\ x-\tfrac12+\tfrac1{8x},&x\gg1.\end{cases}$$

The leading powers $x^2$ and $x$ meet at $x=1$.

The eigenvector is proportional to $(v\pi^\dagger,E,-E,-v\pi)^T$, so the intraband overlap is

$$F(\theta)=\left[\frac{(1+\varepsilon)\cos\theta+\varepsilon}{1+2\varepsilon}\right]^2 .$$

- $\varepsilon\ll1$: $F\simeq\cos^2\theta+2\varepsilon\cos\theta(1-\cos\theta)$.
- $\varepsilon\gg1$: $F\simeq\cos^4(\theta/2)-\sin^2\theta/(4\varepsilon)$. This is the formal intraband limit, beyond the range $E_F<\gamma_1$ of the scattering model.
- The zero sits at $\cos\theta_0=-\varepsilon/(1+\varepsilon)$ and moves from $\pi/2$ towards $\pi$.
- Backscattering: $F(\pi)=(1+2\varepsilon)^{-2}$. Its limits $1$ and $1/(4\varepsilon^2)$ meet at $\varepsilon=1/2$, or $x=\sqrt3/2$.

## Angle distribution

The transfer is $q=2k\sin(\theta/2)$ and the screened potential is proportional to $e^{-qd}/(q+q_s)$. Fourfold degeneracy gives

$$q_s=q_0(1+2\varepsilon),\qquad q_0=\frac{e^2m}{\pi\epsilon_0\kappa\hbar^2},\qquad s=\frac{q_s}{2k}=\alpha\sqrt{\frac1{x^2}+4}.$$

Relative to forward scattering,

$$w(\theta)=F(\theta)\,e^{-4a\sin(\theta/2)}\left[\frac{s}{s+\sin(\theta/2)}\right]^2,\qquad \eta=\frac{\int_0^\pi w(1-\cos\theta)\,d\theta}{\int_0^\pi w\,d\theta}.$$

Here $\eta$ is the ratio of momentum-relaxation rate to total rate.

**Reference point** $\varepsilon=a=1/s=0$: $w=\cos^2\theta$ and $\eta=1$. To first order, using $\int_0^\pi\cos^3\theta\sin(\theta/2)\,d\theta=-18/35$,

$$\eta\simeq1-2\varepsilon-C\left(2a+\frac1s\right),\qquad C=\frac4\pi\cdot\frac{18}{35}.$$

As $k\to0$, $\varepsilon\propto k^2$ and $s\to q_0/(2k)$. Hence $1-\eta\to2Ck(d+1/q_0)$, which scales as $\sqrt n$ because $k=\sqrt{\pi n}$.

**Opposite limits**, one parameter at a time, the other two at the reference point:

- $\varepsilon\gg1$ (formal): $\eta=\dfrac{1+\varepsilon^2}{1+2\varepsilon+3\varepsilon^2}\simeq\dfrac13-\dfrac2{9\varepsilon}$.
- $a\gg1$: small angles dominate, $w\simeq e^{-2a\theta}$, and $\eta\simeq\tfrac12\langle\theta^2\rangle=1/(4a^2)$. This meets $\eta=1$ at $a=1/2$.
- $s\ll1$: the total integral tends to $\int_0^\infty d\theta/(\theta/2+s)^2=2/s$ and the weighted one to $2\int_0^\pi\cos^2\theta\,d\theta=\pi$, both without the common factor $s^2$. So $\eta\simeq\pi s/2$, which meets $\eta=1$ at $s=2/\pi$.

Because $s>2\alpha$, the last crossover is out of reach when $\alpha>1/\pi$.

## Numbers: model bilayer on SiO$_2$

Assumed parameters: $v=$ 10⁶ m/s, $\gamma_1=$ 0.4 eV, oxide relative permittivity 4 with vacuum above, $d=$ 1 nm. The density is set to $n=$ 10¹² cm$^{-2}$.

| Quantity | Value | Crossover | Density at crossover (cm$^{-2}$) |
|---|---|---|---|
| $\varepsilon$ | 0.0788 | $1/2$ | 8.82 × 10¹² |
| $a$ | 0.177 | $1/2$ | 7.96 × 10¹² |
| $s$ | 3.47 | $2/\pi$ | none, as $\alpha=$ 0.875 |

The Fermi energy is 31.5 meV. All three groups lie on the reference side of their crossovers.

| $\theta$ | $\cos^2\theta$ | $F$ | $w$ |
|---|---|---|---|
| $\pi/3$ | 1/4 | 0.285 | 0.153 |
| $\pi/2$ | 0 | 0.00464 | 0.00194 |
| $2\pi/3$ | 1/4 | 0.158 | 0.0549 |
| $\pi$ | 1 | 0.746 | 0.221 |

The zero lies at $\theta_0=$ 94.2 degrees. Integration gives $\eta=$ 0.510; the first-order formula gives the lower value 0.422.